# The triangular-lattice bond threshold from star-triangle and duality: verification in Python

```python
# Result under test: bond percolation on the triangular lattice has threshold
#   p_c = 2 sin(pi/18), the root in (0,1) of 1 - 3p + p^3 = 0.
# p: probability that a triangular-lattice bond is open
# q = 1 - p: probability that a honeycomb (star or dual) bond is open
# Example: grains joined by boundaries with Gaussian barriers; the critical
# barrier E_c is the level below which a fraction p_c of the barriers lies.
from collections import defaultdict
from itertools import product
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.sparse import coo_matrix, csr_matrix, diags
from scipy.sparse.csgraph import minimum_spanning_tree, breadth_first_order
from scipy.sparse.linalg import spsolve
from scipy.spatial import Delaunay
from scipy.stats import norm

rng = np.random.default_rng(12345)


def cluster_labels(n, open_edges):
    root = list(range(n))

    def find(a):
        while root[a] != a:
            a = root[a]
        return a
    for a, b in open_edges:
        root[find(a)] = find(b)
    return [find(a) for a in range(n)]


def partition_law(n_all, n_terminals, edges, prob):
    """Probability of each way the terminals are joined, by enumeration."""
    law = defaultdict(int)
    for state in product((0, 1), repeat=len(edges)):
        lab = cluster_labels(n_all, [e for e, s in zip(edges, state) if s])
        key = tuple(lab.index(lab[t]) for t in range(n_terminals))
        k = sum(state)
        law[key] += prob**k * (1 - prob)**(len(edges) - k)
    return law


# --- star and triangle: symbolic enumeration of all bond states
p = sp.symbols('p')
cubic = 1 - 3*p + p**3
triangle = partition_law(3, 3, [(0, 1), (1, 2), (0, 2)], p)
star = partition_law(4, 3, [(0, 3), (1, 3), (2, 3)], 1 - p)
ALL, NONE = (0, 0, 0), (0, 1, 2)
PAIRS = [(0, 0, 2), (0, 1, 0), (0, 1, 1)]
assert sp.expand(star[ALL] - triangle[ALL] - cubic) == 0
assert sp.expand(triangle[NONE] - star[NONE] - cubic) == 0
for key in PAIRS:
    assert sp.expand(star[key] - triangle[key]) == 0

roots = np.sort(np.roots([1, 0, -3, 1]).real)
inside = [r for r in roots if 0 < r < 1]
assert len(inside) == 1
p_c = 2*np.sin(np.pi/18)
assert abs(inside[0] - p_c) < 1e-12
sines = np.sort(2*np.sin(np.radians([10, 50, -70])))
assert np.allclose(roots, sines, atol=1e-12)

# --- several triangles replaced together in a patch with six sites
ups = [(0, 1, 3), (1, 2, 4), (3, 4, 5)]
patch_tri = [e for a, b, c in ups for e in ((a, b), (b, c), (a, c))]
patch_star = [(v, 6 + k) for k, t in enumerate(ups) for v in t]


def patch_compare(prob):
    a = partition_law(6, 6, patch_tri, prob)
    b = partition_law(9, 6, patch_star, 1 - prob)
    gap = max(abs(a[k] - b[k]) for k in set(a) | set(b))
    corners = [sum(w for k, w in law.items() if k[0] == k[2] == k[5])
               for law in (a, b)]
    return gap, corners


gap_c, corners_c = patch_compare(p_c)
gap_off, corners_off = patch_compare(0.30)
assert gap_c < 1e-13 and gap_off > 1e-2

# --- planar duality on a rhombus: exactly one of the two crossings occurs


def rhombus(L):
    """Bonds of an L x L rhombus, each with the dual bond that crosses it."""
    def site(i, j): return i*L + j
    def up(i, j): return 2*(i*L + j)
    def down(i, j): return 2*(i*L + j) + 1
    bottom, top = 2*L*L, 2*L*L + 1
    bonds, duals = [], []
    for i in range(L):
        for j in range(L):
            if i < L - 1:
                bonds.append((site(i, j), site(i + 1, j)))
                duals.append((bottom if j == 0 else down(i, j - 1),
                              top if j == L - 1 else up(i, j)))
            if j < L - 1:
                bonds.append((site(i, j), site(i, j + 1)))
                duals.append(None if i in (0, L - 1)
                             else (down(i - 1, j), up(i, j)))
            if i < L - 1 and j < L - 1:
                bonds.append((site(i + 1, j), site(i, j + 1)))
                duals.append((up(i, j), down(i, j)))
    return bonds, duals


L_dual, n_dual, n_cross = 7, 400, 0
bonds, duals = rhombus(L_dual)
for _ in range(n_dual):
    is_open = rng.random(len(bonds)) < p_c
    lab = cluster_labels(L_dual**2, [b for b, s in zip(bonds, is_open) if s])
    crossing = bool(set(lab[:L_dual]) & set(lab[-L_dual:]))
    dual_open = [d for d, s in zip(duals, is_open) if d and not s]
    lab = cluster_labels(2*L_dual**2 + 2, dual_open)
    dual_crossing = lab[-1] == lab[-2]
    assert crossing != dual_crossing
    n_cross += crossing
assert 0 < n_cross < n_dual

# --- derivative formula behind sharpness, for a region of three sites


def escape(prob):
    """Chance that site 0 reaches the outside, and its derivative formula."""
    edges = [(0, 1), (1, 2), (0, 2), (0, 3), (1, 3), (2, 3)]
    chance = [prob]*3 + [1 - (1 - prob)**4]*3   # four outward bonds per site
    theta = phi_mean = 0.0
    for state in product((0, 1), repeat=6):
        weight = np.prod([c if s else 1 - c for c, s in zip(chance, state)])
        lab = cluster_labels(4, [e for e, s in zip(edges, state) if s])
        if lab[0] == lab[3]:
            theta += weight
        else:
            m = sum(lab[v] != lab[3] for v in range(3))
            joined = {1: 1, 2: 1 + prob,
                      3: 1 + 2*(prob + prob**2 - prob**3)}[m]
            phi_mean += weight*prob*(7 - m)*joined
    return theta, phi_mean/(prob*(1 - prob))


for x in (0.1, 0.3, 0.6):
    slope_fd = (escape(x + 1e-5)[0] - escape(x - 1e-5)[0])/2e-5
    assert abs(slope_fd - escape(x)[1]) < 1e-7

# --- simulated thresholds: smallest p at which a random sample is crossed


def bottleneck(n, edges, left, right):
    r = np.concatenate([edges[:, 0], np.full(len(left), n), right])
    c = np.concatenate([edges[:, 1], left, np.full(len(right), n + 1)])
    w = np.full(len(r), 1e-9)
    w[:len(edges)] = rng.random(len(edges))
    tree = minimum_spanning_tree(csr_matrix((w, (r, c)), shape=(n+2, n+2)))
    _, pred = breadth_first_order(tree, n, directed=False)
    t = tree.tocoo()
    weight = dict(zip(zip(t.row.tolist(), t.col.tolist()), t.data.tolist()))
    node, highest = n + 1, 0.0
    while node != n:
        prev = int(pred[node])
        w_edge = weight.get((node, prev), weight.get((prev, node)))
        highest = max(highest, w_edge)
        node = prev
    return highest


def median_error(x):
    return 1.2533*np.std(x)/np.sqrt(len(x))


L = 40
n = L*L
flat = np.array(rhombus(L)[0])
left, right = np.arange(L), np.arange(n - L, n)
sim_tri = np.array([bottleneck(n, flat, left, right) for _ in range(1000)])
# tolerance: about three standard errors plus the finite-size shift
assert abs(np.median(sim_tri) - p_c) < 0.007

vertical = np.column_stack([np.arange(n), np.arange(n) + n])
double = np.vstack([flat, flat + n, vertical])
left2, right2 = np.r_[left, left + n], np.r_[right, right + n]
sim_two = np.array([bottleneck(2*n, double, left2, right2)
                    for _ in range(300)])
assert np.median(sim_two) < p_c - 0.02


def irregular_sample():
    pts = rng.random((n, 2))
    s = np.sort(Delaunay(pts).simplices, axis=1).astype(np.int64)
    code = np.unique(np.concatenate([s[:, 0]*n + s[:, 1],
                                     s[:, 1]*n + s[:, 2],
                                     s[:, 0]*n + s[:, 2]]))
    edges = np.column_stack([code//n, code % n])
    strip = 0.5/np.sqrt(n)
    return bottleneck(n, edges, np.where(pts[:, 0] < strip)[0],
                      np.where(pts[:, 0] > 1 - strip)[0])


# long Delaunay edges at the sample hull lower this threshold and its E_c
sim_irr = np.array([irregular_sample() for _ in range(300)])

# --- resistor network of grains, bond conductance exp(s*z), z normal


def network(s, z):
    """Effective bond conductance; z has shape (3, H, W), periodic in x."""
    _, H, W = z.shape
    y, x = np.meshgrid(np.arange(H), np.arange(W), indexing='ij')
    here = y*W + x
    ends = [y*W + (x + 1) % W, (y + 1)*W + x, (y + 1)*W + (x - 1) % W]
    a = np.concatenate([here.ravel()]*3)
    b = np.concatenate([e.ravel() for e in ends])
    g = np.exp(s*z).ravel()
    N = W*(H + 1)
    adj = coo_matrix((g, (a, b)), shape=(N, N)).tocsr()
    adj = adj + adj.T
    lap = (diags(np.asarray(adj.sum(axis=1)).ravel()) - adj).tocsr()
    volt = np.zeros(N)
    volt[:W] = 1.0
    inner = slice(W, H*W)
    rhs = -(lap @ volt)[inner]
    volt[inner] = spsolve(lap[inner, inner].tocsc(), rhs)
    return (lap @ volt)[:W].sum()*H/(2*W)


def effective_medium(s):
    z = np.linspace(-9, 9, 6001)
    weight = norm.pdf(z)*(z[1] - z[0])

    def balance(log_gm):
        ratio = np.exp(s*z - log_gm)
        return np.sum(weight*(ratio - 1)/(ratio + 2))
    return np.exp(brentq(balance, -10, 10))


mean_meV, spread_meV = 150.0, 30.0
temps = (300.0, 150.0)
kT_meV = [const.k*T/const.e*1e3 for T in temps]
s_T = [spread_meV/x for x in kT_meV]
size = 50
fields = [rng.standard_normal((3, size, size)) for _ in range(20)]
assert abs(network(0.0, fields[0]) - 1) < 1e-9
log_k = {s: np.array([np.log(network(s, z)) for z in fields])
         for s in (*s_T, 3.0, 5.0)}
k_net = [np.exp(log_k[s].mean()) for s in s_T]
k_err = [100*log_k[s].std()/np.sqrt(len(fields)) for s in s_T]
k_emt = [effective_medium(s) for s in s_T]
z_c = norm.ppf(p_c)
k_path = [np.exp(-s*z_c) for s in s_T]
# effective-medium theory is approximate: agreement to a few percent
assert abs(k_net[0]/k_emt[0] - 1) < 0.05
# strong disorder: the growth rate of ln(conductance) is set by p_c
rate = (log_k[5.0].mean() - log_k[3.0].mean())/2
assert abs(rate + z_c) < 0.1   # finite samples and finite disorder

# --- grain-boundary example
grain_nm, donors_cm3, mass_ratio, eps_r, mu_grain = 100.0, 2e17, 0.2, 9.0, 100.0
E_c = mean_meV + spread_meV*z_c
kT = const.k*temps[0]
E_J = E_c*1e-3*const.e
m = mass_ratio*const.m_e
eps = eps_r*const.epsilon_0
N_d = donors_cm3*1e6
length = grain_nm*1e-9
mu_0 = const.e*length/np.sqrt(2*np.pi*m*kT)*1e4
mu_path = mu_0*np.exp(-E_J/kT)
mu_net = mu_0*np.exp(-mean_meV/kT_meV[0])*k_net[0]
depletion = np.sqrt(2*eps*E_J/(const.e**2*N_d))
assert 2*depletion < length
barrier_int = quad(lambda x: np.exp(E_J/kT*(1 - x/depletion)**2),
                   0, depletion)[0]
mu_drift = mu_grain*length/(2*barrier_int + length - 2*depletion)
mu_series = 1/(1/mu_path + 1/mu_drift)
E00 = const.e*const.hbar/2*np.sqrt(N_d/(m*eps))
E0 = E00/np.tanh(E00/kT)
tunnel_gain = np.exp(E_J/kT - E_J/E0)
N_c = 2*(2*np.pi*m*kT/const.h**2)**1.5
degeneracy_gain = np.exp(N_d/(np.sqrt(8)*N_c))


def barrier_at(fraction):
    return mean_meV + spread_meV*norm.ppf(fraction)


spread_Ec = np.std(barrier_at(sim_tri))

print("roots of the cubic:", *[f"{r:.6f}" for r in roots])
print(f"p_c triangular = {p_c:.6f}")
print(f"p_c honeycomb = {1 - p_c:.6f}")
for name, key in (("all", ALL), ("one given pair", PAIRS[0]), ("none", NONE)):
    t_val, s_val = [float(f[key].subs(p, p_c)) for f in (triangle, star)]
    print(f"at p_c, {name} joined: triangle {t_val:.6f}, star {s_val:.6f}")
print(f"patch corners joined, p_c: triangles {corners_c[0]:.6f},"
      f" stars {corners_c[1]:.6f}")
print(f"patch corners joined, p=0.30: triangles {corners_off[0]:.6f},"
      f" stars {corners_off[1]:.6f}")
print(f"duality: {n_dual} samples of {L_dual}x{L_dual} sites,"
      f" {n_cross} open crossings, {n_dual - n_cross} dual crossings")
for name, x in (("triangular", sim_tri), ("irregular grain map", sim_irr),
                ("two grain layers", sim_two)):
    print(f"simulated threshold, {name}: {np.median(x):.4f}"
          f" +- {median_error(x):.4f} ({len(x)} samples)")
print(f"simulated lattice side = {L} sites")
print(f"mean barrier = {mean_meV:.0f} meV, spread = {spread_meV:.0f} meV")
print(f"normal quantile at p_c = {z_c:.4f}")
print(f"critical barrier E_c = {E_c:.1f} meV")
print(f"E_c, irregular grain map (lowered by long hull edges) = {barrier_at(np.median(sim_irr)):.1f} meV")
print(f"E_c, two grain layers = {barrier_at(np.median(sim_two)):.1f} meV")
print(f"sample-to-sample spread of E_c, {L} grains wide = {spread_Ec:.1f} meV")
for i, T in enumerate(temps):
    print(f"T = {T:.0f} K: kT = {kT_meV[i]:.2f} meV, spread/kT = {s_T[i]:.3f}")
    print(f"  conductance / mean-barrier bond: critical path {k_path[i]:.3f}")
    print(f"  network {k_net[i]:.3f} (error {k_err[i]:.1f} %),"
          f" effective medium {k_emt[i]:.3f}")
print(f"strong-disorder growth rate: network {rate:.3f}, from p_c {-z_c:.3f}")
print(f"grain size = {grain_nm:.0f} nm, donors = {donors_cm3:.1e} cm^-3")
print(f"mass = {mass_ratio} m_e, relative permittivity = {eps_r:.0f}")
print(f"mobility inside grains = {mu_grain:.0f} cm2/Vs")
print(f"emission mobility prefactor, 300 K = {mu_0:.0f} cm2/Vs")
print(f"mobility, critical path, 300 K = {mu_path:.1f} cm2/Vs")
print(f"mobility, network, 300 K = {mu_net:.1f} cm2/Vs")
print(f"depletion width on each side = {depletion*1e9:.1f} nm")
print(f"drift-diffusion limit at E_c = {mu_drift:.1f} cm2/Vs")
print(f"critical path with scattering in series = {mu_series:.1f} cm2/Vs")
print(f"tunnelling energy E00 = {E00/const.e*1e3:.2f} meV")
print(f"tunnelling factor, one-sided exponent only (too low) = {tunnel_gain:.3f}")
print(f"band density of states, 300 K = {N_c*1e-6:.2e} cm^-3")
print(f"degeneracy raises emission by factor {degeneracy_gain:.3f}")
print("verified")
```

Printed output:

```
roots of the cubic: -1.879385 0.347296 1.532089
p_c triangular = 0.347296
p_c honeycomb = 0.652704
at p_c, all joined: triangle 0.278066, star 0.278066
at p_c, one given pair joined: triangle 0.147956, star 0.147956
at p_c, none joined: triangle 0.278066, star 0.278066
patch corners joined, p_c: triangles 0.108402, stars 0.108402
patch corners joined, p=0.30: triangles 0.065231, stars 0.166356
duality: 400 samples of 7x7 sites, 202 open crossings, 198 dual crossings
simulated threshold, triangular: 0.3483 +- 0.0009 (1000 samples)
simulated threshold, irregular grain map: 0.3214 +- 0.0019 (300 samples)
simulated threshold, two grain layers: 0.2653 +- 0.0010 (300 samples)
simulated lattice side = 40 sites
mean barrier = 150 meV, spread = 30 meV
normal quantile at p_c = -0.3926
critical barrier E_c = 138.2 meV
E_c, irregular grain map (lowered by long hull edges) = 136.1 meV
E_c, two grain layers = 131.2 meV
sample-to-sample spread of E_c, 40 grains wide = 1.9 meV
T = 300 K: kT = 25.85 meV, spread/kT = 1.160
  conductance / mean-barrier bond: critical path 1.577
  network 1.203 (error 0.3 %), effective medium 1.201
T = 150 K: kT = 12.93 meV, spread/kT = 2.321
  conductance / mean-barrier bond: critical path 2.487
  network 1.736 (error 0.7 %), effective medium 1.741
strong-disorder growth rate: network 0.376, from p_c 0.393
grain size = 100 nm, donors = 2.0e+17 cm^-3
mass = 0.2 m_e, relative permittivity = 9
mobility inside grains = 100 cm2/Vs
emission mobility prefactor, 300 K = 2327 cm2/Vs
mobility, critical path, 300 K = 11.1 cm2/Vs
mobility, network, 300 K = 8.5 cm2/Vs
depletion width on each side = 26.2 nm
drift-diffusion limit at E_c = 8.2 cm2/Vs
critical path with scattering in series = 4.7 cm2/Vs
tunnelling energy E00 = 6.19 meV
tunnelling factor, one-sided exponent only (too low) = 1.105
band density of states, 300 K = 2.24e+18 cm^-3
degeneracy raises emission by factor 1.032
verified
```
